# Why series resistance makes projected oxide lifetimes too short

A thin gate oxide stressed at high voltage carries a large tunnelling current, and that current loses voltage in the probes, wiring and contacts before it reaches the device. Each device is therefore stressed more gently than the applied voltage suggests, and it lives longer. The loss grows faster than the voltage itself, so the lifetime is lengthened by the largest factor at the highest stress. A plot of lifetime against applied voltage is then too flat, and when it is extended far enough down in voltage it falls below the true lifetime.

"Far enough" is a real condition. If the true lifetime follows a power law with exponent \(n\), the line drawn through uncorrected data crosses the true line at a voltage \(V_c\), which lies below the stress range if that range is narrow. Below \(V_c\) the projection is pessimistic; between \(V_c\) and the stress range it is optimistic. In the example below the exponent drops from 40 to 34.3, the crossing lies near 2.06 V, and the life projected to 1.1 V is too short by a factor of about 36.

## The model

Let \(V\) be the applied gate voltage, \(R\) the series resistance and \(I\) the gate current. The voltage across the device itself, called the intrinsic gate voltage, is

\[
V_i = V - R\,I(V_i).
\]

It is a gate voltage, not the voltage across the oxide alone, because part of it drops in the gate and in the silicon surface. The assumptions are that \(R\) is constant and lumped outside the device, that \(I\) stays steady until breakdown, and that the characteristic lifetime depends on \(V_i\) alone:

\[
t = t_r\left(\frac{V_i}{V_r}\right)^{-n}.
\]

Here \(t_r\) is the lifetime at the reference voltage \(V_r\). "True lifetime" means this law evaluated at the stated intrinsic voltage.

Two dimensionless numbers describe the circuit:

\[
\rho=\frac{RI}{V_i},\qquad p=\frac{d\ln I}{d\ln V_i}.
\]

The first is the lost voltage relative to the intrinsic voltage. The second is the local power with which the current grows: \(p=1\) for an ohmic leak, and \(p>1\) for a current that grows faster than in proportion to voltage.

## Every stress point is too high

Since \(V=V_i(1+\rho)\), define

\[
u=\ln\frac{V}{V_i}=\ln(1+\rho).
\]

Substituting \(\ln V_i=\ln V-u\) into the logarithm of the lifetime law gives

\[
\ln t = \ln t_r-n\ln\frac{V}{V_r}+n u .
\]

The first two terms are the true lifetime at an intrinsic voltage equal to \(V\). The measured point lies above it by \(nu>0\). Taken alone, this shift is optimistic. The pessimism has to come from the slope.

## Why the slope falls

Take the logarithm of \(V=V_i(1+\rho)\) and differentiate with respect to \(\ln V_i\):

\[
\frac{d\ln V}{d\ln V_i}=1+\frac{1}{1+\rho}\frac{d\rho}{d\ln V_i}.
\]

Because \(\ln\rho=\ln R+\ln I-\ln V_i\), we have \(d\rho/d\ln V_i=(p-1)\rho\). Hence

\[
\frac{d\ln V}{d\ln V_i}=\frac{1+\rho+(p-1)\rho}{1+\rho}=\frac{1+p\rho}{1+\rho}.
\]

The apparent exponent is the slope against applied voltage, with its sign reversed:

\[
n_{\rm app}=-\frac{d\ln t}{d\ln V}=n\,\frac{d\ln V_i}{d\ln V}
=n\,\frac{1+\rho}{1+p\rho}.
\]

For \(\rho>0\) this is smaller than \(n\) if and only if \(p>1\). An ohmic leak takes the same fraction of the voltage at every stress. On logarithmic axes it shifts the line without tilting it. The flattening therefore comes from resistance combined with a superlinear current, not from resistance alone. When \(p\rho\ll1\), the formula reduces to \(n_{\rm app}\approx n[1-(p-1)\rho]\), so a steep current multiplies the effect of a small loss.

## When the projection becomes pessimistic

Extend the tangent at stress voltage \(V\) down to a use voltage \(V_0\):

\[
\ln t_{\rm proj}(V_0)=\ln t(V)+n_{\rm app}\ln\frac{V}{V_0}.
\]

The true lifetime at intrinsic voltage \(V_0\), measured from the same reference, is

\[
\ln t_{\rm true}(V_0)=\ln t(V)-nu+n\ln\frac{V}{V_0},
\]

because \(\ln t(V)-nu\) is the true value at \(V\). Subtracting,

\[
\ln\frac{t_{\rm proj}}{t_{\rm true}}
=nu-(n-n_{\rm app})\ln\frac{V}{V_0}
=n\left[u-u'\ln\frac{V}{V_0}\right],
\]

where

\[
u'=\frac{du}{d\ln V}=1-\frac{1+\rho}{1+p\rho}=\frac{(p-1)\rho}{1+p\rho}.
\]

The term \(nu\) is the life gained at the stress point. The other term is the lost slope multiplied by the length of the extrapolation. The first is fixed once the stress is chosen, while the second grows as \(V_0\) is lowered. They balance at \(V_0=V_c\), with

\[
\ln\frac{V}{V_c}=\frac{u}{u'}=\frac{(1+p\rho)\ln(1+\rho)}{(p-1)\rho}.
\]

For small resistance, \(\ln(1+\rho)\approx\rho\) and \(p\rho\ll1\), which leaves

\[
\ln\frac{V}{V_c}\approx\frac{1}{p-1}.
\]

The resistance has dropped out. To leading order it sets the size of the error, while the steepness of the current sets where the error changes sign. As \(p\) approaches 1 the crossing moves towards zero voltage, and for an ohmic leak the projection is optimistic at every positive voltage.

## A line fitted to several voltages

In practice a straight line is fitted to several stress points. Write \(x=\ln V\) and \(x_0=\ln V_0\), let bars denote averages over the points, and let \(b\) be the least-squares slope of \(u\) against \(x\):

\[
b=\frac{\sum_j(x_j-\bar x)(u_j-\bar u)}{\sum_j(x_j-\bar x)^2}.
\]

A least-squares line is linear in the data. The measured values are a straight line of slope \(-n\) plus \(nu\), so the fitted slope is \(-n+nb\):

\[
n_{\rm fit}=n(1-b).
\]

The fitted line for \(u\), evaluated at \(x_0\), is \(\bar u-b(\bar x-x_0)\). Therefore

\[
\ln\frac{t_{\rm proj}}{t_{\rm true}}=n\left[\bar u-b(\bar x-x_0)\right].
\]

This has the same two terms as the tangent result. The sign of \(b\) follows from the identity

\[
\sum_{j,k}(x_j-x_k)(u_j-u_k)=2N\sum_j(x_j-\bar x)(u_j-\bar u)
\]

for \(N\) points. If \(p>1\) throughout the range, \(u\) rises with \(x\), every product on the left is positive or zero, and \(b>0\). The fitted line is then too flat, and it crosses the true line at \(\ln V_c=\bar x-\bar u/b\).

## Numbers for a thin oxide

Take a device of area \(10^{-5}\) cm² with \(R=20\) ohm, \(n=40\), and a lifetime of 100 s at an intrinsic 2.6 V. The current is modelled by

\[
I\propto\sinh\frac{V_i}{0.4\ {\rm V}},
\]

scaled to 500 A/cm² at 2.6 V. With \(z=V_i/(0.4\ {\rm V})\), this gives \(p=z\coth z\), which exceeds 1 for \(z>0\) because \(\tanh z<z\).

At 2.6 V applied, the current is 4.08 mA and the loss is \(20\times4.08\) mV, or 0.082 V. The device receives 2.518 V and lives 358 s instead of 100 s. There \(\rho=0.0324\) and \(p=6.30\), so

\[
n_{\rm app}=40\times\frac{1.0324}{1+6.30\times0.0324}\approx34.3 .
\]

A 3% loss of voltage has removed 14% of the exponent. The tangent crosses the true line at 2.08 V; the small-resistance formula gives 2.17 V, with \(p=6.50\) taken at an intrinsic 2.6 V because the loss vanishes in that limit.

Now fit a line to five applied voltages from 2.4 to 2.8 V. The circuit solution gives \(\bar u=0.03263\), \(b=0.14254\) and \(\bar x=0.95403\). For a use voltage of 1.1 V, \(x_0=0.09531\), and

\[
\begin{aligned}
\ln\frac{t_{\rm proj}}{t_{\rm true}}
&=40\times0.03263-40\times0.14254\times0.85872\\
&=1.305-4.896=-3.591 .
\end{aligned}
\]

The ratio is 0.028. The stress points are optimistic by an average of 1.3 in the logarithm, but the lost slope costs 4.9 over the long extrapolation.

As a control, replace the tunnelling current by an ohmic leak that carries the same current at an intrinsic 2.6 V. The exponent then keeps its true value of 40, and the projected life is 4.5 times too long.

## From a device to a chip

Suppose breakdown times follow a Weibull distribution with slope \(\beta\), so that a test device of area \(A\) fails by time \(t\) with probability \(1-\exp[-(t/t_{63})^\beta]\). The characteristic time \(t_{63}\) is the lifetime used above. A chip with oxide area \(A_{\rm chip}\) survives if all its \(A_{\rm chip}/A\) independent pieces survive. Multiplying their survival probabilities and setting the failed fraction to \(F\) gives

\[
1-F=\exp\left[-\frac{A_{\rm chip}}{A}\left(\frac{t}{t_{63}}\right)^\beta\right],
\]

\[
t=t_{63}\left[\frac{A}{A_{\rm chip}}\bigl(-\ln(1-F)\bigr)\right]^{1/\beta}.
\]

For \(A_{\rm chip}=0.1\) cm², \(F=10^{-4}\) and \(\beta=1\), the factor is \(10^{-4}\times10^{-4}=10^{-8}\). The true device life at 1.1 V, \(8.8\times10^{16}\) s, becomes a chip life of 28 years. The uncorrected projection becomes 0.77 years. The scaling factor is common to both, so it leaves their ratio unchanged. This counts the first breakdown anywhere on the chip as failure and takes \(\beta\) to be the same at stress and at use; in oxides this thin a first breakdown is often soft and need not stop a circuit. A ten-year requirement would be met in this model, yet the uncorrected data would reject the oxide.

## Why the plot gives little warning, and what cures it

The uncorrected points are slightly curved, but the largest departure from the fitted line is only about 4.1% in lifetime. With \(\beta=1\) and 20 devices at each voltage, the characteristic time has a sampling scatter of about 22%. This follows because the breakdown times are then exponentially distributed, with standard deviation equal to their mean, and averaging 20 of them divides the scatter by \(\sqrt{20}\). A good straight-line fit is therefore no evidence that the resistance is harmless.

The direct cure is to plot each lifetime against \(V-RI\), using the current measured during stress. In the model this restores \(n=40\) and the 28-year chip life. The resistance must be known well: if it is taken 10% too low, an uncorrected 2 ohm remains, the exponent is 39.3 and the chip life is 18 years. These figures are for data without scatter. With the 22% scatter above at each of the five voltages, the corrected exponent is uncertain by about \(\pm2\) and the projected chip life by a factor of about 6 either way, roughly 5 to 160 years within one standard deviation. The correction removes the bias but not this spread, which here is much larger than the effect of a 10% error in \(R\).

A smaller test device also helps, because its current is smaller. With one tenth of the area and \(R\) held at 20 ohm, uncorrected data give an exponent of 39.2 and a chip life of 16 years. If shrinking the device raises its contact resistance, the gain is smaller. It vanishes if \(R\) grows in inverse proportion to the area, because \(RI\) at a given intrinsic voltage is then unchanged.

## If the lifetime law is exponential

Some projections use \(t\propto\exp(-\gamma V_i)\) and plot \(\ln t\) against \(V\) itself. With \(g=dI/dV_i\), differentiating \(V=V_i+RI\) gives \(dV/dV_i=1+Rg\), and so

\[
\gamma_{\rm app}=\frac{\gamma}{1+Rg}.
\]

For \(\gamma=15.4\) V⁻¹, the apparent value at 2.6 V applied is 12.8 V⁻¹. On this plot even an ohmic leak causes flattening, since \(g>0\). Pessimism is a separate matter. The stress point is too high by \(\gamma RI\), and the tangent loses \((\gamma-\gamma_{\rm app})(V-V_0)\) on the way down. Equating the two,

\[
RI=\frac{Rg}{1+Rg}(V-V_c)
\quad\Rightarrow\quad
V-V_c=RI+\frac{I}{g}.
\]

Since \(V-RI=V_i\) and \(I/g=V_i/p\), this becomes

\[
V_c=V_i\left(1-\frac1p\right).
\]

The crossing is at 2.12 V in the example, and at zero for an ohmic leak. With either law, a pessimistic projection at a positive use voltage requires a superlinear current.

## How this compares with real oxides

The parameters are rough values in the regime of a 1.5 nm SiO₂ gate oxide at 398 K. The hyperbolic sine is a smooth stand-in for tunnelling current, not a calculation of it, and the size of the error depends strongly on its steepness. With \(\rho=0.0324\) kept fixed at 2.6 V applied, lowering \(p\) from 6.3 to 4.3 reduces the tangent's error at 1.1 V from a factor of about 38 to about 7. The factors quoted here therefore illustrate the effect and are not predictions for a particular oxide. Both the current curve and \(R\), which depends on the test structure, must be measured. Real devices break several of the assumptions, by amounts that can be estimated.

**Self-heating.** A point source of power \(dP\) on the surface of a thick substrate of thermal conductivity \(k\) raises the temperature at distance \(r\) by \(dP/(2\pi kr)\). For power \(P\) spread evenly over a disc of radius \(a\), the rise at the centre is

\[
\Delta T=\int_0^a\frac{P}{\pi a^2}\,\frac{2\pi r\,dr}{2\pi kr}=\frac{P}{\pi ka}.
\]

With \(k=100\) W/(m K), this is 1.1 K at the lowest stress and 2.9 K at the highest. Heating shortens life by the largest factor at high voltage, so it steepens the plot. If the whole device is taken to be at this centre temperature, and the activation energy is 0.6 eV, the uncorrected exponent rises from 34.3 to 34.8 and the projected chip life from 0.77 to 1.1 years. It offsets only a small part of the resistance error. Once the data are corrected to \(V-RI\), the same heating is an error on the optimistic side: the exponent becomes 40.6 and the projected chip life about 41 years instead of 28. The rise also depends on layout. The disc is 36 µm across; the same area drawn as a single strip of 1 µm by 1000 µm warms by only 0.2 to 0.5 K.

**Resistance inside the device.** A channel of length \(L\) and sheet resistance \(\rho_s\), fed from both ends, carries a current per unit width \(Jy\) at distance \(y\) from its middle if the gate current density \(J\) is uniform. The drop from end to middle is \(\int_0^{L/2}J\rho_s y\,dy=J\rho_sL^2/8\). For \(L=1\) µm and 1000 ohm per square it is at most 0.76 mV, which lengthens the local lifetime by 1.1% at mid-channel and that of the whole device by about 0.8%. It grows as \(L^2\), so at 10 µm the same estimate gives 76 mV, comparable with the external loss, and a lumped resistance is no longer adequate (allowing for the fall of \(J\) along the channel lowers the figure to about 66 mV). A 1 µm channel of this area needs 1000 µm of total width, so the device must be laid out as many short fingers. The gate electrode then has its own drop, \(J\rho_gW^2/2\) for a finger of width \(W\) and sheet resistance \(\rho_g\) fed from one end, which is about 15 mV for \(W=32\) µm and 5 ohm per square.

**Series loss in use.** If the same device and resistance were operated at 1.1 V applied, the loss would be 2.3 mV and the life 8.8% longer than the reference used here.

**The lifetime law.** This is by far the largest of the effects estimated here. Fitting an exponential law to the correctly adjusted data, which were generated by a power law, gives a chip life of \(7.8\times10^{-4}\) years, about seven hours, instead of 28 years. Correcting for resistance removes one definite error from the voltage axis; it does not establish which law holds down to the use voltage. The numerical output below gives the values at each stress voltage.

## Computed results

```
inputs: n 40, life 100 s at 2.6 V intrinsic
area 1e-05 cm2, R 20 ohm, use voltage 1.1 V
current density 500 A/cm2 at 2.6 V, scale 0.4 V
current density at use voltage 11.7 A/cm2
chip 0.1 cm2, failed fraction 1e-04, beta 1
applied V | current mA | drop V | intrinsic V | life s | life if R=0 s
2.4 | 2.656 | 0.0531 | 2.3469 | 6015.0 | 2457.4
2.5 | 3.301 | 0.0660 | 2.4340 | 1400.6 | 480.1
2.6 | 4.078 | 0.0816 | 2.5184 | 357.8 | 100.0
2.7 | 5.000 | 0.1000 | 2.6000 | 100.0 | 22.1
2.8 | 6.082 | 0.1216 | 2.6784 | 30.5 | 5.2
at 2.6 V applied: rho 0.0324, p 6.296
local apparent exponent 34.30
tangent crossover 2.079 V, small-R limit 2.168 V
exponential law: true gamma 15.38 1/V, apparent 12.78 1/V
exponential-law crossover 2.118 V
linear-leak control: projected/true life 4.52
window fit: mean u 0.03263, slope b 0.14254
window fit: mean ln V 0.95403, ln V_use 0.09531
stress-life term n*mean u 1.305
lost-slope term -4.896
ln(projected/true) -3.591, ratio 2.758e-02
fitted exponent uncorrected 34.30, corrected 40.00
fitted line crosses true line at 2.065 V
device life at use: true 8.775e+16 s, uncorrected 2.420e+15 s
chip scaling factor 1.000e-08
chip life true 27.81 years
chip life uncorrected 0.767 years
R taken 10% low: exponent 39.33, chip life 18.18 years
area 1e-06 cm2, uncorrected: exponent 39.18, chip life 16.08 years
largest misfit of uncorrected line 4.1 %
sampling scatter, 20 devices per voltage 22.3 %
heating inputs: chuck 398 K, activation 0.6 eV, k 100 W/(m K)
self-heating 1.11 K at lowest, 2.91 K at highest V
with heating, uncorrected: exponent 34.80, chip life 1.087 years
channel: length 1 um, sheet 1000 ohm/sq
largest channel drop 0.76 mV, life effect 1.1 %
series drop at use 2.33 mV, life gain 8.8 %
exponential fit, corrected data: chip life 7.82e-04 years
exponential fit, uncorrected data: chip life 4.99e-05 years
```
